# Electron lifetimes from the Fan-Migdal self-energy and golden-rule scattering rates: test program

```python
# Result under test: at second order in the electron-phonon coupling g,
#   -2 Im Sigma_k(eps_k + i0)/hbar = Gamma_out + Gamma_in,
# Sigma_k(z) = (1/N) sum_q |g|^2 [(1-f'+n_{-q})/(z-e'-w_{-q}) + (f'+n_q)/(z-e'+w_q)],
# e' = eps_{k+q}, f' = Fermi factor of e', n_q = Bose factor, w_q = phonon energy.
# Gamma_out: golden-rule rate at which a filled state k empties (factor 1-f').
# Gamma_in : golden-rule rate at which an empty state k refills (factor f').
# V = N^-1/2 sum g(k,q) c+_{k+q} c_k A_q, A_q = b_q + b+_{-q}; energies from mu.
# Part A: exact diagonalization of a 3-site ring (hbar = 1, model energy units).
# Part B: tight-binding chain with an Einstein phonon (meV).
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.special import expit
from scipy.optimize import brentq, minimize_scalar
from scipy.interpolate import CubicSpline

def fermi(e, kT): return expit(-e / kT)
def bose(w, kT): return 1.0 / np.expm1(w / kT)
def close(a, b, tol): return abs(a - b) <= tol * abs(b)

# ---------------- Part A ----------------
nb, beta, eta = 6, 2.6, 0.4
eps = np.array([0.2, -0.9, 1.4])
wq = np.array([1.15, 1.0, 1.3])          # q = 0, +1, -1; w_q != w_{-q} on purpose
g = np.zeros((3, 3), complex)
g[:, 0] = [0.0, 0.8, -0.5]
g[:, 1] = [0.9 + 0.4j, -0.3 + 0.7j, 0.6 - 0.8j]
for k in range(3):
    g[(k + 1) % 3, 2] = np.conj(g[k, 1])
dw = np.array([[0.3, 0.5, 0.2], [-0.4, 0.6, 0.1], [0.2, -0.3, 0.4]])

def kron(*ops):
    out = sp.csr_matrix(ops[0])
    for o in ops[1:]:
        out = sp.kron(out, sp.csr_matrix(o), format="csr")
    return out

a, Zs, I2, Ib = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2), np.eye(nb)
b = np.diag(np.sqrt(np.arange(1., nb)), 1)
C = [kron(a, I2, I2, Ib, Ib, Ib), kron(Zs, a, I2, Ib, Ib, Ib), kron(Zs, Zs, a, Ib, Ib, Ib)]
B = [kron(I2, I2, I2, b, Ib, Ib), kron(I2, I2, I2, Ib, b, Ib), kron(I2, I2, I2, Ib, Ib, b)]
A = [B[q] + B[-q % 3].T for q in range(3)]
nk = [(c.T @ c).diagonal() for c in C]
E0 = sum(eps[k] * nk[k] for k in range(3)) + sum(wq[q] * (B[q].T @ B[q]).diagonal() for q in range(3))
V1 = 0 * C[0].astype(complex)
V2 = 0 * C[0]
for k in range(3):
    for q in range(3):
        V1 = V1 + g[k, q] / np.sqrt(3) * (C[(k + q) % 3].T @ C[k] @ A[q])
        V2 = V2 + dw[k, q] / 3 * (C[k].T @ C[k] @ A[q].T @ A[q])
assert abs(V1 - V1.conj().T).max() < 1e-13
p0 = np.exp(-beta * E0); p0 /= p0.sum()
fr, nr = fermi(eps, 1 / beta), bose(wq, 1 / beta)

def halves(k, z, swap=False):
    """particle (1-f') and hole (f') halves of the Fan-Migdal formula"""
    gt = ls = 0j
    for q in range(3):
        kp, qa, qe = (k + q) % 3, q, -q % 3
        if swap:
            qa, qe = qe, qa
        d_minus, d_plus = 1 / (z - eps[kp] - wq[qe]), 1 / (z - eps[kp] + wq[qa])
        w = abs(g[k, q]) ** 2 / 3
        gt += w * (1 - fr[kp]) * ((nr[qe] + 1) * d_minus + nr[qa] * d_plus)
        ls += w * fr[kp] * (nr[qe] * d_minus + (nr[qa] + 1) * d_plus)
    return gt, ls

def fan(k, z):
    return sum(abs(g[k, q]) ** 2 / 3 * (
        (1 - fr[(k + q) % 3] + nr[-q % 3]) / (z - eps[(k + q) % 3] - wq[-q % 3])
        + (fr[(k + q) % 3] + nr[q]) / (z - eps[(k + q) % 3] + wq[q])) for q in range(3))

def static(k):
    tad = -2 * g[k, 0].real * np.dot(g[:, 0].real, fr) / (3 * wq[0])
    return tad, sum(dw[k, q] * (nr[q] + nr[-q % 3] + 1) for q in range(3)) / 3

TOL = 2e-4   # phonon cutoff (~1e-5) and residual higher order in the coupling
for k in range(3):
    j = (C[k] @ V1 - V1 @ C[k]).tocsr()
    jf = 0 * V1
    for q in range(3):
        jf = jf + np.conj(g[k, q]) / np.sqrt(3) * (C[(k + q) % 3] @ A[q].T)
    assert abs(j - jf).max() < 1e-13
    j.sum_duplicates(); jc = j.tocoo()
    for z in (eps[k] + 1j * eta, -0.5 + 0.3j):
        term = abs(jc.data) ** 2 / (z + E0[jc.row] - E0[jc.col])
        gt, ls = halves(k, z)
        assert close(np.sum(p0[jc.row] * term), gt, TOL)
        assert close(np.sum(p0[jc.col] * term), ls, TOL)

ntot = np.rint(sum(nk)).astype(int)
blocks = [np.where(ntot == n)[0] for n in range(4)]
points = [(0, eps[0] + 1j * eta), (0, -0.5 + 0.3j), (1, eps[1] + 1j * eta), (1, -0.5 + 0.3j)]

def exact(lam):
    """exact Sigma/lam^2 from the Lehmann sum, and exact-dynamics rates/lam^2 for k=0"""
    H = (sp.diags(E0) + lam * V1 + lam ** 2 * V2).tocsr()
    sol = [np.linalg.eigh(H[i][:, i].toarray()) for i in blocks]
    Zp = sum(np.exp(-beta * e).sum() for e, _ in sol)
    G = np.zeros(len(points), complex)
    for n in range(3):
        (ea, Ua), (eb, Ub) = sol[n], sol[n + 1]
        pp = (np.exp(-beta * ea)[:, None] + np.exp(-beta * eb)[None, :]) / Zp
        for k in (0, 1):
            M2 = abs(Ua.conj().T @ (C[k][blocks[n]][:, blocks[n + 1]] @ Ub)) ** 2
            for i, (kk, z) in enumerate(points):
                if kk == k:
                    G[i] += np.sum(M2 * pp / (z + ea[:, None] - eb[None, :]))
    sig = np.array([z - eps[k] - 1 / G[i] for i, (k, z) in enumerate(points)])
    rho_full = p0 * nk[0] / np.sum(p0 * nk[0])
    rho_empty = p0 * (1 - nk[0]) / np.sum(p0 * (1 - nk[0]))
    nbar = np.zeros(2)   # eta * int exp(-eta t) <n_0(t)> dt
    for idx, (e, U) in zip(blocks, sol):
        ne = (U.conj().T * nk[0][idx]) @ U
        ker = ne.T * eta / (eta + 1j * (e[:, None] - e[None, :]))
        for i, r in enumerate((rho_full, rho_empty)):
            nbar[i] += np.sum(((U.conj().T * r[idx]) @ U) * ker).real
    return np.concatenate([sig, [eta * (1 - nbar[0]), eta * nbar[1]]]) / lam ** 2

second = (4 * exact(0.01) - exact(0.02)) / 3      # removes the lam^4 term
for i, (k, z) in enumerate(points):
    assert close(second[i], fan(k, z) + sum(static(k)), TOL)
    assert close(second[i].imag, fan(k, z).imag, TOL)      # static terms carry no rate
assert not close(second[0].imag, sum(halves(0, points[0][1], swap=True)).imag, 1e-2)
out_dyn, in_dyn = second[4].real, second[5].real
gt, ls = halves(0, points[0][1])
assert close(out_dyn, -2 * gt.imag, TOL) and close(in_dyn, -2 * ls.imag, TOL)
assert close(out_dyn + in_dyn, -2 * second[0].imag, TOL)
print("A. ring, hbar=1, per lam^2; beta =", beta, "eta =", eta, "phonon levels =", nb)
print("eps =", eps, " w(q=0,+1,-1) =", wq)
print(f"k=0 Sigma exact   = {second[0]:.5f}")
print(f"k=0 Sigma formula = {fan(0, points[0][1]) + sum(static(0)):.5f}")
print(f"k=1 Sigma exact   = {second[2]:.5f}")
print(f"k=1 Fan part      = {fan(1, points[2][1]):.5f}")
print(f"k=1 tadpole = {static(1)[0]:.5f}, Debye-Waller = {static(1)[1]:.5f}")
print(f"k=0 out rate: dynamics {out_dyn:.5f}, formula {-2 * gt.imag:.5f}")
print(f"k=0 in rate:  dynamics {in_dyn:.5f}, formula {-2 * ls.imag:.5f}")
print(f"k=0 out+in = {out_dyn + in_dyn:.5f}, -2 Im Sigma exact = {-2 * second[0].imag:.5f}")

# ---------------- Part B ----------------
t, w0, gc, T, ek = 1000.0, 50.0, 100.0, 300.0, 30.0
hbar = const.hbar / const.e * 1e15      # meV ps
kB = const.k / const.e * 1e3            # meV / K
band = lambda k: -2 * t * np.cos(k)
dos = lambda e: 1 / (np.pi * np.sqrt(4 * t * t - e * e))
egrid = band(2 * np.pi * np.arange(60000) / 60000)

def sigma(z, T):
    f, n = fermi(egrid, kB * T), bose(w0, kB * T)
    return gc ** 2 * np.mean((1 - f + n) / (z - egrid - w0) + (f + n) / (z - egrid + w0))

def sigma_real_axis(E, T):   # cubic extrapolation to eta = 0 from eta = 1..4 meV
    return sum(c * sigma(E + 1j * h, T) for c, h in zip((4, -6, 4, -1), (1, 2, 3, 4)))

def golden(E, T):
    """hbar*rates: out-emission, out-absorption, in-absorption, in-emission"""
    n, r = bose(w0, kB * T), {}
    for s in (-1, 1):
        kf = brentq(lambda k: band(k) - (E + s * w0), 0, np.pi, xtol=1e-14)
        v = (band(kf + 1e-5) - band(kf - 1e-5)) / 2e-5
        r[s] = (2 * np.pi * gc ** 2 * 2 / (2 * np.pi * abs(v)), band(kf))   # roots +-kf
    blocked = lambda e: fermi(-e, kB * T)      # 1 - f
    return np.array([r[-1][0] * blocked(r[-1][1]) * (n + 1), r[1][0] * blocked(r[1][1]) * n,
                     r[-1][0] * fermi(r[-1][1], kB * T) * n,
                     r[1][0] * fermi(r[1][1], kB * T) * (n + 1)])

kT, n = kB * T, bose(w0, kB * T)
ch, S = golden(ek, T), sigma_real_axis(ek, T)
closed = 2 * np.pi * gc ** 2 * (dos(ek - w0) * (1 - fermi(ek - w0, kT) + n)
                                + dos(ek + w0) * (fermi(ek + w0, kT) + n))
assert close(closed, ch.sum(), 1e-7) and close(-2 * S.imag, ch.sum(), 1e-4)
print(f"B. chain: t = {t} meV, hbar w0 = {w0} meV, g = {gc} meV, mu = 0")
print(f"T = {T} K, eps_k = {ek} meV, k = {np.arccos(-ek / (2 * t)):.5f} rad")
print(f"hbar = {hbar:.6f} meV ps, kT = {kT:.4f} meV, n = {n:.5f}")
print(f"lambda = 2 g^2 rho(0)/hbar w0 = {2 * gc ** 2 * dos(0) / w0:.5f}")
print(f"f(eps_k) = {fermi(ek, kT):.5f}")
print(f"f(eps_k-w0) = {fermi(ek - w0, kT):.5f}, f(eps_k+w0) = {fermi(ek + w0, kT):.5f}")
print(f"rho(eps_k-w0) = {dos(ek - w0):.5e}, rho(eps_k+w0) = {dos(ek + w0):.5e} 1/meV")
print(f"2 pi g^2 rho: {2*np.pi*gc**2*dos(ek-w0):.4f} and {2*np.pi*gc**2*dos(ek+w0):.4f} meV")
for name, x in zip(("out, emission", "out, absorption", "in, absorption", "in, emission"), ch):
    print(f"hbar Gamma {name} = {x:.4f} meV")
print(f"hbar Gamma_out = {ch[:2].sum():.4f} meV, hbar Gamma_in = {ch[2:].sum():.4f} meV")
print(f"hbar Gamma total = {ch.sum():.4f} meV, Gamma_in/Gamma = {ch[2:].sum() / ch.sum():.5f}")
for h in (4, 2, 1):
    print(f"-2 Im Sigma at eta = {h} meV: {-2 * sigma(ek + 1j * h, T).imag:.4f} meV")
print(f"eta->0: Im Sigma = {S.imag:.4f} meV, -2 Im Sigma = {-2 * S.imag:.4f} meV")
print(f"Re Sigma = {S.real:.4f} meV")
print(f"Gamma = {ch.sum() / hbar:.3f} 1/ps, tau = {1e3 * hbar / ch.sum():.2f} fs")
print(f"tau from out-scattering alone = {1e3 * hbar / ch[:2].sum():.2f} fs")
print("T(K) eps(meV)  hbarG_out  hbarG_in  -2ImSigma (meV)")
for TT, E in ((300, -100), (300, -30), (300, 0), (300, 100), (10, -100), (10, 30), (10, 100)):
    c4, s = golden(E, TT), -2 * sigma_real_axis(E, TT).imag
    assert abs(s - c4.sum()) < 1e-3
    assert close(c4[2:].sum() / c4.sum(), fermi(E, kB * TT), 1e-6)    # detailed balance
    print(f"{TT:4d} {E:6d} {c4[:2].sum():11.4f} {c4[2:].sum():9.4f} {abs(s):9.4f}")
assert close(ch[2:].sum() / ch.sum(), fermi(ek, kT), 1e-7)
deep = golden(-100, 10)
assert deep[:2].sum() < 1e-10 and deep[2:].sum() > 5 and golden(30, 10).sum() < 1e-6

# width of the spectral line when g^2 is scaled by s
Es = np.linspace(ek - 30, ek + 30, 41)
tab = np.array([sigma_real_axis(E, T) for E in Es])
re, im = CubicSpline(Es, tab.real), CubicSpline(Es, tab.imag)

def width_deviation(s):
    spec = lambda E: float(-s * im(E) / ((E - ek - s * re(E)) ** 2 + (s * im(E)) ** 2))
    pk = minimize_scalar(lambda E: -spec(E), bounds=(ek - 8 * s, ek + 8 * s),
                         method="bounded", options={"xatol": 1e-10}).x
    half = lambda E: spec(E) - spec(pk) / 2
    fw = brentq(half, pk, ek + 29) - brentq(half, ek - 29, pk)
    return fw, fw / (s * ch.sum()) - 1

lead = float(re(ek, 1) + re(ek) * im(ek, 1) / im(ek))
dev = {s: width_deviation(s) for s in (1, 0.25, 0.0625)}
assert close(dev[0.0625][1] / 0.0625, lead, 0.05)
assert 3.5 < dev[0.25][1] / dev[0.0625][1] < 4.5
print(f"dReSigma/dE = {float(re(ek, 1)):.4f}, Z = {1 / (1 - float(re(ek, 1))):.4f}")
print(f"Gamma'/Gamma = {float(im(ek, 1) / im(ek)):.5f} 1/meV, leading deviation = {lead:.4f}")
for s in dev:
    print(f"g^2 x {s}: FWHM = {dev[s][0]:.4f} meV, FWHM/(hbar Gamma) - 1 = {dev[s][1]:.4f}")

# decay of |k; no phonon> at eps_k = 0, empty band, T = 0, one-phonon space
Nq = 1200
H = np.diag(np.concatenate([[0.0], band(2 * np.pi * np.arange(Nq) / Nq) + w0]))
H[0, 1:] = H[1:, 0] = gc / np.sqrt(Nq)
ev, U = np.linalg.eigh(H)
ts = np.linspace(0.05, 0.3, 400)     # hbar/meV, before the ring recurrence
amp = np.exp(-1j * np.outer(ts, ev)) @ U[0] ** 2
rate_p = -np.polyfit(ts, np.log(abs(amp) ** 2), 1)[0]
gr = 2 * np.pi * gc ** 2 * dos(-w0)
assert close(rate_p, gr, 5e-3)       # band-edge oscillations limit the fit
print(f"empty band, T=0, eps_k=0, {Nq} sites: golden rule {gr:.4f} meV")
print(f"fitted hbar*rate: probability {rate_p:.3f} meV, amplitude {rate_p / 2:.3f} meV")
print("success")
```

Running it gives:

```
A. ring, hbar=1, per lam^2; beta = 2.6 eta = 0.4 phonon levels = 6
eps = [ 0.2 -0.9  1.4]  w(q=0,+1,-1) = [1.15 1.   1.3 ]
k=0 Sigma exact   = 0.33575-0.18353j
k=0 Sigma formula = 0.33575-0.18353j
k=1 Sigma exact   = -0.12434-0.35795j
k=1 Fan part      = 0.09532-0.35795j
k=1 tadpole = -0.33248, Debye-Waller = 0.11283
k=0 out rate: dynamics 0.22805, formula 0.22806
k=0 in rate:  dynamics 0.13900, formula 0.13900
k=0 out+in = 0.36706, -2 Im Sigma exact = 0.36706
B. chain: t = 1000.0 meV, hbar w0 = 50.0 meV, g = 100.0 meV, mu = 0
T = 300.0 K, eps_k = 30.0 meV, k = 1.58580 rad
hbar = 0.658212 meV ps, kT = 25.8520 meV, n = 0.16898
lambda = 2 g^2 rho(0)/hbar w0 = 0.06366
f(eps_k) = 0.23859
f(eps_k-w0) = 0.68431, f(eps_k+w0) = 0.04333
rho(eps_k-w0) = 1.59163e-04, rho(eps_k+w0) = 1.59282e-04 1/meV
2 pi g^2 rho: 10.0005 and 10.0080 meV
hbar Gamma out, emission = 3.6906 meV
hbar Gamma out, absorption = 1.6179 meV
hbar Gamma in, absorption = 1.1564 meV
hbar Gamma in, emission = 0.5070 meV
hbar Gamma_out = 5.3085 meV, hbar Gamma_in = 1.6634 meV
hbar Gamma total = 6.9719 meV, Gamma_in/Gamma = 0.23859
-2 Im Sigma at eta = 4 meV: 7.2889 meV
-2 Im Sigma at eta = 2 meV: 7.1337 meV
-2 Im Sigma at eta = 1 meV: 7.0537 meV
eta->0: Im Sigma = -3.4859 meV, -2 Im Sigma = 6.9719 meV
Re Sigma = -1.5190 meV
Gamma = 10.592 1/ps, tau = 94.41 fs
tau from out-scattering alone = 123.99 fs
T(K) eps(meV)  hbarG_out  hbarG_in  -2ImSigma (meV)
 300   -100      0.2488   11.9061   12.1549
 300    -30      1.6634    5.3085    6.9719
 300      0      2.9538    2.9538    5.9075
 300    100     11.9061    0.2488   12.1549
  10   -100      0.0000   10.0031   10.0031
  10     30      0.0000    0.0000    0.0000
  10    100     10.0031    0.0000   10.0031
dReSigma/dE = -0.0413, Z = 0.9603
Gamma'/Gamma = 0.00969 1/meV, leading deviation = -0.0560
g^2 x 1: FWHM = 6.5898 meV, FWHM/(hbar Gamma) - 1 = -0.0548
g^2 x 0.25: FWHM = 1.7187 meV, FWHM/(hbar Gamma) - 1 = -0.0139
g^2 x 0.0625: FWHM = 0.4342 meV, FWHM/(hbar Gamma) - 1 = -0.0035
empty band, T=0, eps_k=0, 1200 sites: golden rule 10.0031 meV
fitted hbar*rate: probability 10.003 meV, amplitude 5.002 meV
success
```
